\section*{Norm and Energy Conservation Do Not Certify Lanczos Propagation}

\section{What symmetry fixes}

A constant Hermitian generator $G$ produces the evolution $e^{-iGt}$. This evolution is unitary, so it conserves the norm. It commutes with $G$, so it conserves the mean of $G$. Both statements follow from the symmetry of the generator under Hermitian conjugation and time translation, and neither depends on whether $G$ is the right generator. A method that replaces the Hamiltonian $H$ by another constant Hermitian operator $G$ conserves the norm and the mean of $G$. In general this is not the mean of $H$, but the two coincide when $G$ is the projection of $H$ on a subspace that contains the state. Whether its state is correct is a separate question.

Short-iterative Lanczos propagation makes such a replacement. The belief examined here is that, since the true evolution conserves norm and energy, a Lanczos run in which both stay constant to many digits must be accurate. The first half is true for constant $H$, and a drift does reveal an error. The converse fails: both quantities are conserved for every subspace dimension and every time step, even when the computed state is orthogonal to the true one.

Hartree atomic units are used, with $\hbar=1$. $H$ is constant during a step, the initial state $\psi$ is normalized, and conservation is meant in exact arithmetic.

\section{Why both quantities are conserved}

Start from $v_1=\psi$ and $\beta_0=0$. The Lanczos recursion
\begin{equation}
\beta_j v_{j+1}=Hv_j-\alpha_jv_j-\beta_{j-1}v_{j-1}
\end{equation}
builds orthonormal vectors, with $\alpha_j=\langle v_j|H|v_j\rangle$ and $\beta_j>0$. If some $\beta_j$ vanishes, the subspace is closed under $H$ and propagation in it is exact; that case is set aside. Let $V$ have columns $v_1,\dots,v_m$, and let $T$ be the real symmetric tridiagonal matrix with diagonal $\alpha_j$ and off-diagonal $\beta_j$. The recursion then reads
\begin{equation}
HV=VT+\beta_m v_{m+1}e_m^\dagger ,\qquad T=V^\dagger HV. \label{rel}
\end{equation}
The propagated state is
\begin{equation}
\varphi(\tau)=Vc(\tau),\qquad c(\tau)=e^{-iT\tau}e_1 .
\end{equation}
Since $V^\dagger V=1$ and $T$ is Hermitian, $\|\varphi\|^2=c^\dagger c=1$. Since $T$ commutes with its own exponential,
\begin{equation}
\langle\varphi|H|\varphi\rangle=c^\dagger Tc
=e_1^\dagger e^{iT\tau}Te^{-iT\tau}e_1=T_{11}=\langle\psi|H|\psi\rangle .
\end{equation}
No restriction on $m$ or $\tau$ was used. The next step starts from a vector inside its own new subspace, so the result carries over to any number of steps. If $H$ depends on time and is frozen during each step, the norm is still conserved, but the energy statement concerns only the frozen operator.

The argument needs an orthonormal basis whose span contains $\psi$. It does not need the Krylov property. In the oscillator example below, a subspace made of $\psi$ and three random vectors conserved both quantities to rounding, while the squared overlap with the exact state was $4\times10^{-7}$.

The simplest failure has $m=1$. Then $\varphi=e^{-i\alpha_1\tau}\psi$, and nothing moves except a phase. Take $H=\sigma_x$ and $\psi=(1,0)^T$. The exact state is $(\cos\tau,-i\sin\tau)^T$, whereas $\alpha_1=0$ gives $\varphi=\psi$. At $\tau=\pi/2$ the two are orthogonal, with equal norms and equal energies.

\section{Why the belief tempts}

For any approximate state $\chi$ and normalized exact state $\psi_{\rm ex}$, the triangle inequality gives
\begin{equation}
\bigl|\,\|\chi\|-1\,\bigr|\le\|\chi-\psi_{\rm ex}\| .
\end{equation}
Norm drift is a lower bound on the error. For a Taylor series cut at odd degree this bound is informative. At degree three the leading error is $-(H\tau)^4\psi/4!$, whose overlap with $\psi$ is real, so drift and error are of the same order in $\tau$; at even degree that overlap is imaginary and the drift is one order higher. In one oscillator step of $\tau=0.098$, the cubic Taylor polynomial had a norm drift of $4.4\times10^{-3}$ and an error of $1.2\times10^{-2}$. Lanczos propagation in the same four-dimensional space had an error of $3.8\times10^{-4}$ and no visible drift. Much of this gap comes from the energy zero, which affects the Taylor error but not the Lanczos error: expanded about the mean energy, the cubic polynomial has an error of about $10^{-3}$. Lanczos is still the better method here, but its lower bound is zero and says nothing about the error that remains.

Monitoring conservation still has a use, because it tests the orthonormality on which the proof rests. When an overlap of $0.01$ was put between the first and third basis vectors, a step of $0.2$ changed the norm by $1.0\times10^{-3}$ and the energy by $1.1\times10^{-2}$ hartree. The response depends on the pair: to first order, a real overlap $s$ between $v_i$ and $v_j$ changes the norm by $s\,\mathrm{Re}(c_i^*c_j)$, which can be small. A visible drift therefore reveals a fault, but a small one does not prove orthonormality.

\section{Where the error is}

Differentiating $\varphi=Vc$ gives $i\dot\varphi=VTc$, while (\ref{rel}) gives $H\varphi=VTc+\beta_mc_mv_{m+1}$. Hence
\begin{equation}
i\dot\varphi-H\varphi=-\beta_mc_m(t)\,v_{m+1}. \label{defect}
\end{equation}
The defect is the flow that should leave the subspace and cannot. Let $\epsilon=\varphi-\psi_{\rm ex}$. Since $i\dot\psi_{\rm ex}=H\psi_{\rm ex}$, subtraction gives $\dot\epsilon=-iH\epsilon+i\beta_mc_mv_{m+1}$. Multiplying by $e^{iHt}$ removes the first term on the right, and integration from $\epsilon(0)=0$ yields
\begin{equation}
\epsilon(\tau)=i\beta_m\int_0^\tau e^{-iH(\tau-s)}c_m(s)v_{m+1}\,ds,
\qquad
\|\epsilon(\tau)\|\le\beta_m\int_0^\tau|c_m(s)|\,ds. \label{bound}
\end{equation}
Exact propagation preserves distances, so the bounds of successive steps add.

For short times, the lowest power of $T$ that connects the first component to the $m$th is $T^{m-1}$, with element $\beta_1\cdots\beta_{m-1}$. Thus $c_m(s)\simeq(-is)^{m-1}\beta_1\cdots\beta_{m-1}/(m-1)!$. Inserting this in (\ref{bound}) and using $i(-i)^{m-1}=-(-i)^m$ gives
\begin{equation}
\epsilon(\tau)\simeq-\frac{(-i\tau)^m}{m!}\,\beta_1\cdots\beta_m\,v_{m+1}. \label{local}
\end{equation}

By the recursion, $\beta_1\cdots\beta_mv_{m+1}=p_m(H)\psi$, where $p_m$ is a polynomial with leading coefficient one. Along the exact trajectory all moments $\langle H^k\rangle$ are constant, so the $\alpha_j$, the $\beta_j$ and $p_m$ are the same at each step. Since $p_m(H)$ commutes with $e^{-iHt}$, the local errors are parallel and in phase once carried to the final time. Their number is $t/\tau$, so for $m\ge2$ and sufficiently small $\tau$
\begin{equation}
\|\epsilon_{\rm total}\|\simeq\frac{t\,\tau^{m-1}}{m!}\,\beta_1\cdots\beta_m . \label{global}
\end{equation}
For $m=1$ no power of $\tau$ is left, and shorter steps do not help.

\section{A wave packet that fails to move}

Take an oscillator with unit mass and frequency, $H=a^\dagger a+\tfrac12$. The initial state is the ground-state Gaussian displaced to $x_0=3$ bohr. Set $\lambda=x_0^2/2=4.5$. The displacement operator $D$ obeys $D^\dagger aD=a+\sqrt\lambda$, so
\begin{equation}
D^\dagger HD=(a^\dagger+\sqrt\lambda)(a+\sqrt\lambda)+\tfrac12
=a^\dagger a+\sqrt\lambda\,(a+a^\dagger)+\lambda+\tfrac12 .
\end{equation}
This is already tridiagonal in number states. The Lanczos vectors are therefore displaced number states, with $\alpha_j=\lambda+\tfrac12+(j-1)$ and $\beta_j=\sqrt{j\lambda}$. The mean energy is $\alpha_1=5$ hartree.

After half a period, $t=\pi$, the exact packet is centred at $-3$ bohr. It is a coherent state of amplitude $-\sqrt\lambda$, and seen from the displaced frame its amplitude is $-2\sqrt\lambda$. Its weight in the first Krylov space is thus a Poisson sum with mean $4\lambda=18$. By the Cauchy--Schwarz inequality this weight is a ceiling on the fidelity $F=|\langle\psi_{\rm ex}|\varphi\rangle|^2$ of a single step. For $m=4$,
\begin{equation}
F\le e^{-18}\left(1+18+\frac{18^2}{2}+\frac{18^3}{6}\right)=1153\,e^{-18}
\simeq1.8\times10^{-5}.
\end{equation}
The calculations used 120 number states and ended at $t=\pi$:

\begin{center}
\begin{tabular}{rrlllr}
$m$ & steps & $F$ & $\|\epsilon\|$ & $\langle x\rangle$ (bohr) & variance\\
1 & 1000 & $1.5\times10^{-8}$ & 1.41 & $+3.00$ & 4.50\\
4 & 1 & $1.1\times10^{-5}$ & 1.42 & $+2.35$ & 12.33\\
4 & 64 & 0.984 & 0.13 & $-2.97$ & 9.75\\
4 & 512 & 1.000 & $3.0\times10^{-6}$ & $-3.00$ & 4.50\\
12 & 1 & 0.0028 & 1.40 & $+2.10$ & 4.66\\
40 & 1 & 1.000 & $3.3\times10^{-3}$ & $-3.00$ & 4.50
\end{tabular}
\end{center}

The last column is the energy variance in hartree$^2$. In all runs the norm drifted by less than $10^{-13}$ and the energy by less than $10^{-12}$ hartree. The largest drifts belong to the most accurate run, $m=4$ with 512 steps. At this level the drift measures rounding, and ranking the runs by it would be misleading.

For that run (\ref{global}) can be checked by hand. With $\tau=\pi/512=0.00614$ and $\beta_1\beta_2\beta_3\beta_4=\sqrt{4!}\,\lambda^2=99.2$, it gives $\pi\,(0.00614)^3\times99.2/24\simeq3.0\times10^{-6}$, in agreement with the table.

\section{The energy variance is not a certificate either}

In $H\varphi=VTc+\beta_mc_mv_{m+1}$ the two terms are orthogonal, so
\begin{equation}
\langle\varphi|H^2|\varphi\rangle=c^\dagger T^2c+\beta_m^2|c_m|^2
=(T^2)_{11}+\beta_m^2|c_m|^2 .
\end{equation}
Initially $\|H\psi\|^2=\alpha_1^2+\beta_1^2$. This equals $(T^2)_{11}$ for $m\ge2$, but for $m=1$ it exceeds $(T^2)_{11}=\alpha_1^2$ by $\beta_1^2$. As the mean energy is constant, the variance changes in one step by
\begin{equation}
\Delta\sigma_E^2=\beta_m^2\left(|c_m(\tau)|^2-\delta_{m1}\right).
\end{equation}
For $m=1$ we have $|c_1|=1$, so the variance is constant too, although the packet is frozen. For $m\ge2$ it cannot decrease, and its growth reveals a defect. That growth, however, sees the defect at the end of the step, while the error depends on the whole interval. The single step with $m=12$ shows the difference: the variance rises only from 4.50 to 4.66 hartree$^2$, yet the fidelity is 0.0028.

\section{A failure at small steps}

The run with 64 steps has an error of 0.13, far above the cubic law. To see why, note that $H^k\psi=VT^ke_1$ for $k\le m-1$, because $T^ke_1$ has no $m$th component while $k<m-1$, and the last term of (\ref{rel}) then drops out. Hence $\varphi=P(H)\psi$, where $P$ is the polynomial of degree $m-1$ that equals $e^{-iE\tau}$ at the eigenvalues of $T$. Far outside these eigenvalues, $|P(E)|$ need not be one.

For $m=4$ the eigenvalues of $T$ have mean $(5+6+7+8)/4=6.5$ hartree. They run from 1.7 to 12.0 hartree. When $\tau$ times this span is small, as it is for 64 or more steps, $P$ is close, up to a phase, to the cubic Taylor polynomial about their mean; for long steps it is not, however distant $E$ is. With $y=(E-6.5)\tau$,
\begin{equation}
|P|^2\simeq\left(1-\frac{y^2}{2}\right)^2+\left(y-\frac{y^3}{6}\right)^2
=1-\frac{y^4}{12}+\frac{y^6}{36},
\end{equation}
which exceeds one for $y>\sqrt3$. The highest level of the basis lies at 119.5 hartree. With 64 steps $y\simeq5.5$, and that component grows about 27-fold in the first step. With 256 steps $y\simeq1.4$, and it shrinks by a factor of 0.94.

The weight in levels $n\ge60$ rose from $2\times10^{-45}$ to $6\times10^{-4}$ during the 64 steps, with norm and mean energy still constant. This weight is itself only about 4\% of the squared error, $0.13^2\simeq0.017$. Most of the damage is indirect. High levels count strongly in the Lanczos coefficients: $\beta_1^2$ is the energy variance, which has risen from 4.50 to 9.75 hartree$^2$. The later Krylov spaces are therefore partly spent on the tail and describe the low levels less well. With the basis cut to 50 states, the same 64 steps gave an error of $1.5\times10^{-3}$, and doubling their number reduced it by a factor of 7.9, close to the expected $2^3$. In that basis the top level lies at 49.5 hartree, so $y\simeq2.1$ still exceeds $\sqrt3$, but the growth is too weak to lift the tiny initial weight to a visible size. The cubic law thus holds only while the amplified high-energy components stay negligible, which depends on $\tau$ times the spectral width and on the weight that the initial state or rounding places there. The value 0.13 belongs to the diagonal $H$ used here, where rounding puts no weight into the tail. In a rotated basis, where $H$ is dense, rounding seeds the tail and the same 64 steps give an error of about 0.3. The conserved quantities do not reveal whether this condition is met.

\section{What can be relied on}

The integrated defect (\ref{bound}), summed over steps, limits the error from above. It covers the time propagation of the given matrix $H$, but not the error of the basis that represents the physical system. For 512 steps with $m=4$ it gives $3.0\times10^{-6}$, equal to the actual error at this precision. For $m=1$ it gives $\beta_1t=2.12\times3.14\simeq6.7$. Two normalized states are never more than 2 apart, so this value guarantees nothing.

A repeated run with a different $m$ is a useful check but not a proof. On a long chain with unit hopping and zero site energies, started at the end site, $m=1$ and $m=2$ both return $\psi$ after one step of $\tau=2\pi$, although the exact state has almost left that site. Changing $\tau$ alone can deceive: with $m=1$, one step and 1000 steps give the same motionless packet. The numerical output lists the drifts and bounds of all runs.

\section*{Computed results}
\begin{verbatim}
x0 = 3.0 bohr, lambda = 4.50, t_end = 3.141593 a.u.
initial energy = 5.000000 hartree
initial energy variance = 4.500000 hartree^2
exact <x> at t_end = -3.000000 bohr
alpha_1..4 (hartree): 5.0000 6.0000 7.0000 8.0000
beta_1..4 (hartree): 2.1213 3.0000 3.6742 4.2426
random H: worst norm drift = 4.4e-16
random H: worst energy drift = 7.1e-15 hartree
two-level, m=1, t=pi/2: |overlap with exact| = 0.0e+00
weight of exact final state in first Krylov space:
  m =  1: 1.5230e-08
  m =  4: 1.7560e-05
  m = 12: 5.4887e-02
  m = 40: 9.9999e-01
runs to t_end: drifts of norm and energy (hartree), fidelity
  m= 1 steps=   1 dnorm=0.0e+00 dE=0.0e+00 fidelity=1.5230e-08
  m= 1 steps=1000 dnorm=0.0e+00 dE=5.3e-15 fidelity=1.5230e-08
  m= 4 steps=   1 dnorm=0.0e+00 dE=0.0e+00 fidelity=1.0698e-05
  m= 4 steps=   8 dnorm=2.2e-16 dE=2.0e-14 fidelity=1.0101e-02
  m= 4 steps=  32 dnorm=5.6e-16 dE=6.2e-15 fidelity=7.8649e-01
  m= 4 steps=  64 dnorm=8.9e-16 dE=8.0e-15 fidelity=9.8357e-01
  m= 4 steps= 128 dnorm=2.2e-15 dE=1.5e-14 fidelity=1.0000e+00
  m= 4 steps= 256 dnorm=2.0e-14 dE=1.6e-13 fidelity=1.0000e+00
  m= 4 steps= 512 dnorm=3.5e-14 dE=3.0e-13 fidelity=1.0000e+00
  m=12 steps=   1 dnorm=1.1e-16 dE=1.8e-15 fidelity=2.8366e-03
  m=12 steps=   8 dnorm=5.6e-16 dE=5.3e-15 fidelity=9.9047e-01
  m=40 steps=   1 dnorm=2.2e-16 dE=5.3e-15 fidelity=9.9999e-01
same runs: error norm, its bound, <x> (bohr), variance (hartree^2)
  m= 1 steps=   1 err=1.414e+00 bound=6.664e+00 x=+3.0000 var=4.5000
  m= 1 steps=1000 err=1.414e+00 bound=6.664e+00 x=+3.0000 var=4.5000
  m= 4 steps=   1 err=1.416e+00 bound=5.425e+00 x=+2.3468 var=12.3256
  m= 4 steps=   8 err=1.349e+00 bound=5.482e+00 x=+1.1493 var=55.9962
  m= 4 steps=  32 err=4.758e-01 bound=9.164e-01 x=-2.6768 var=34.5313
  m= 4 steps=  64 err=1.285e-01 bound=1.562e-01 x=-2.9682 var=9.7485
  m= 4 steps= 128 err=3.451e-04 bound=5.011e-04 x=-3.0000 var=4.5003
  m= 4 steps= 256 err=2.399e-05 bound=2.399e-05 x=-3.0000 var=4.5000
  m= 4 steps= 512 err=3.000e-06 bound=3.000e-06 x=-3.0000 var=4.5000
  m=12 steps=   1 err=1.402e+00 bound=3.820e+00 x=+2.0992 var=4.6630
  m=12 steps=   8 err=9.776e-02 bound=2.771e-01 x=-2.9576 var=6.8573
  m=40 steps=   1 err=3.264e-03 bound=1.141e-02 x=-3.0000 var=4.5003
m=4, |P| at top level for 64, 128, 256, 512 steps: 26.906 2.945 0.943 0.992
weight in n>=60: start 2.2e-45, 64 steps 6.1e-04, 512 steps 1.4e-45
error ratios, 120 states: 64/128 372.239, 256/512 7.996
50 states: errors 1.503e-03, 1.913e-04, ratio 64/128 7.855
global error law, 512 steps: 3.000e-06
random subspace: dnorm=2.2e-16 dE=2.7e-15 hartree fidelity=4.177e-07
m=4, t=0.2 a.u.: |c_4| = 0.029384
  defect norm (hartree): differences 0.12467, beta_4|c_4| 0.12467
basis overlap 0.01, same step: dnorm=1.038e-03 dE=1.056e-02 hartree
m=4, dt=0.02 a.u.: local error = 6.6094e-07, law = 6.6136e-07
one step dt=0.098175 a.u., four-dimensional space:
  Taylor:  dnorm=4.379e-03 error=1.162e-02
  Lanczos: dnorm=0.0e+00 error=3.781e-04
\end{verbatim}
